\section*{Viscous Discharge of a Fixed Gas Vessel to Vacuum}

A slow viscous flow of gas through a long narrow tube is described locally by one coefficient: the volume flow $K$ produced by a unit pressure gradient. If inertia and slip at the wall are negligible, $K$ can depend on the tube radius $a$ and the viscosity $\eta$ alone. Its unit is $\mathrm{m^4/(Pa\,s)}$, so $K$ must be a number times $a^4/\eta$. Let the tube have length $L$ and join a vessel at pressure $P$ to a vacuum. The gas leaving is measured by the throughput $Q$, pressure times volume flow, in $\mathrm{Pa\,m^3/s}$. Try $Q\propto K^{\alpha}P^{\beta'}L^{\gamma'}$. The second requires $\alpha=1$, the pascal $-\alpha+\beta'=1$, and the metre $4\alpha+\gamma'=3$. Hence
\begin{equation}
Q=c\,\frac{K P^2}{L},
\end{equation}
with $c$ a pure number. The square appears because the vessel pressure is the sole pressure in the problem. A vessel of fixed volume $V$ then obeys $dP/dt\propto-P^2$, whose solution is a reciprocal of a linear function of time, not an exponential. Any further pressure scale, such as a back pressure or the pressure at which slip matters, would spoil the argument. It remains to find the numbers and to see how far such scales may be ignored.

The assumptions are these. The gas is ideal and stays at temperature $T$; the vessel is rigid and contains no source of gas; the tube is round, with $a\ll L$; the flow is laminar, and the mean free path is small compared with $a$. Let $x$ run from the vessel to the outlet and $r$ from the axis to the wall. In a long tube the pressure is nearly uniform over each cross-section. With inertia neglected, the forces on a gas cylinder of radius $r$ and length $dx$ balance:
\begin{equation}
-\pi r^2\,dP+2\pi r\,dx\,\eta\frac{du}{dr}=0,
\qquad
\frac{du}{dr}=\frac{r}{2\eta}\frac{dP}{dx}.
\end{equation}
Since $dP/dx<0$, the axial velocity $u$ falls towards the wall. Integration with $u(a)=0$ gives
\begin{equation}
u(r)=-\frac{a^2-r^2}{4\eta}\frac{dP}{dx}.
\end{equation}
The volume flow is the integral over the section,
\begin{equation}
\int_0^a 2\pi r\,u\,dr=-\frac{\pi}{2\eta}\left(\frac{a^4}{2}-\frac{a^4}{4}\right)\frac{dP}{dx}
=-K\frac{dP}{dx},\qquad K=\frac{\pi a^4}{8\eta}.
\end{equation}
For a dilute gas $\eta$ does not depend on pressure: doubling the density doubles the number of carriers of momentum and halves the distance each carries it. So $K$ is the same all along the tube.

The volume flow is not the same all along, because the gas expands. What is constant in steady flow is the mass flow. At fixed temperature density is proportional to pressure, so the throughput is constant as well:
\begin{equation}
Q=-K P\frac{dP}{dx}=-K\frac{d}{dx}\left(\frac{P^2}{2}\right).
\end{equation}
Integrating from $P_1$ at $x=0$ to $P_2$ at $x=L$ and factoring the difference of squares,
\begin{equation}
Q=\frac{K}{2L}(P_1^2-P_2^2)
=\underbrace{\frac{K}{L}\,\frac{P_1+P_2}{2}}_{C}\,(P_1-P_2).
\end{equation}
The conductance $C$, throughput per pressure difference, is proportional to the mean of the two end pressures. That statement alone does not give the discharge law; the outlet pressure must also be negligible. For $P_2\to0$ the mean is $P/2$, so $C=KP/(2L)$ and $Q=KP^2/(2L)$. The number left open by the dimensional argument is $c=1/2$. Integrating to an intermediate point $x$ instead of $L$ gives the pressure in the tube, with $P$ the vessel pressure:
\begin{equation}
P(x)=P\sqrt{1-x/L}.
\end{equation}

The vessel holds an amount of gas proportional to $PV$, and it loses $Q$ per unit time. Therefore
\begin{equation}
V\frac{dP}{dt}=-\frac{K P^2}{2L},\qquad
\frac{dP}{dt}=-kP^2,\qquad
k=\frac{K}{2LV}=\frac{\pi a^4}{16\,\eta L V}.
\end{equation}
Dividing by $-P^2$ turns the left side into $d(1/P)/dt$. Thus $1/P$ grows at the constant rate $k$, and with $P(0)=P_0$,
\begin{equation}
\frac1P=\frac1{P_0}+kt,\qquad
P(t)=\frac{P_0}{1+kP_0t}.
\label{eq:law}
\end{equation}
To fall from $P$ to $P/2$ takes $(2/P-1/P)/k=1/(kP)$, so each halving takes twice as long as the one before. When $kP_0t\gg1$ the pressure approaches $1/(kt)$, which no longer contains $P_0$: a fuller vessel starts with a proportionally larger conductance and catches up. Had the conductance stayed at its initial value $C_0=KP_0/(2L)$, the pressure would have followed $P_0e^{-C_0t/V}=P_0e^{-kP_0t}$.

As an example, take the nitrogen headspace of a precursor ampoule for atomic layer deposition, vented before vapour is drawn. Let $V=500\ \mathrm{cm^3}$, $P_0=50$ Torr, $T=350$ K, $a=1$ mm and $L=2$ m, with a rough viscosity of $20\ \mu\mathrm{Pa\,s}$. Then
\begin{equation}
K=\frac{\pi(10^{-3})^4}{8(2\times10^{-5})}=1.963\times10^{-8}\ \mathrm{\frac{m^4}{Pa\,s}},\quad
k=\frac{1.963\times10^{-8}}{2(2)(5\times10^{-4})}=9.82\times10^{-6}\ \mathrm{\frac{1}{Pa\,s}}.
\end{equation}
In engineering units $k=1.309\times10^{-3}\ \mathrm{Torr^{-1}s^{-1}}$, and $kP_0=0.0654\ \mathrm{s^{-1}}$. The first halving takes $1/0.0654=15.3$ s and the second 30.6 s. After 60 s the law gives $50/(1+3.93)=10.1$ Torr, and after 300 s it gives $50/(1+19.63)=2.42$ Torr. A constant conductance would have left 0.99 Torr after 60 s. Doubling $P_0$, with all else fixed, raises the pressure at 300 s merely from 2.42 to 2.48 Torr; the common limit $1/(kt)$ is 2.55 Torr. To reach 1 Torr the law needs $(1-1/50)/(1.309\times10^{-3})=749$ s.

The derivation used the steady flow formula while the vessel pressure was changing. To examine this, keep the gas stored in the tube. Its balance per unit length is
\begin{equation}
\pi a^2\frac{\partial P}{\partial t}=K\frac{\partial^2}{\partial x^2}\left(\frac{P^2}{2}\right).
\label{eq:tube}
\end{equation}
Written as a diffusion equation it has the local diffusivity $KP/(\pi a^2)=a^2P/(8\eta)$. The tube therefore adjusts in a time of order $8\eta L^2/(a^2P)$, while the vessel changes in a time $1/(kP)$. The ratio of the two is $\pi a^2L/(2V)=V_t/(2V)$, where $V_t$ is the tube volume. The pressure has cancelled, so the steady formula is no worse late than early; it needs a tube volume small compared with the vessel.

The leading correction follows by multiplying (\ref{eq:tube}) by $1-x/L$ and integrating over the tube. Two integrations by parts, with $P=0$ at the outlet and vessel pressure $P_v$ at the inlet, turn the right side into
\begin{equation}
-K\left.\frac{\partial}{\partial x}\frac{P^2}{2}\right|_{x=0}-\frac{K P_v^2}{2L}
=-V\frac{dP_v}{dt}-\frac{K P_v^2}{2L},
\end{equation}
because the first term is the throughput leaving the vessel. Hence
\begin{equation}
\frac{d}{dt}\left[VP_v+\pi a^2\int_0^L\left(1-\frac xL\right)P\,dx\right]=-\frac{K P_v^2}{2L}.
\end{equation}
Once the tube has filled, the square-root profile makes the integral $P_v\int_0^L(1-x/L)^{3/2}dx=\tfrac25LP_v$. The bracket becomes $(V+\tfrac25V_t)P_v$, so $V$ is replaced by $V+\tfrac25V_t$. If the tube is empty at first, the bracket starts at $VP_0$. The balance also holds during the short filling time, when $P_v$ in the loss term stays close to $P_0$. To first order in $V_t/V$, the later solution therefore extrapolates back to a starting pressure $P_0/(1+b)$ at $t=0$, with $b=2V_t/(5V)$:
\begin{equation}
\frac1{P_v}=\frac{1+b}{P_0}+\frac{kt}{1+b}.
\end{equation}
Here $V_t=6.28\ \mathrm{cm^3}$, which is 1.26\% of $V$, and $b=0.50\%$. The pressure is higher than (\ref{eq:law}) by 0.30\% at 60 s and 0.45\% at 300 s.

These results were tested by integrating the gas balances of the vessel and of 60 tube cells in time, without assuming steady flow. With the tube's storage reduced a hundredfold, the halving times came out as 15.28 s and 30.56 s, as the law predicts, and the pressures at 60 s and 300 s agreed with (\ref{eq:law}) within 0.05\%. With full storage they agreed with the corrected law within 0.07\%.

As the pressure falls, slip at the wall begins to break the law. Gas at the wall moves with velocity $u(a)=-\lambda\,du/dr|_a$, where, for diffuse reflection and in Maxwell's approximation,
\begin{equation}
\lambda=\frac{\eta}{P}\sqrt{\frac{\pi R_sT}{2}},
\end{equation}
with $R_s$ the gas constant per unit mass. This follows from the momentum reaching the wall. Arriving molecules are assumed to carry half the viscous stress, as they do inside the gas, and in addition $\tfrac14\rho\bar v\,u(a)$, where $\rho=P/(R_sT)$ is the density and $\bar v=\sqrt{8R_sT/\pi}$ the mean speed; molecules leaving diffusely carry no mean momentum along the wall. The sum must equal the full stress $\eta|du/dr|$, so $u(a)=2\eta|du/dr|/(\rho\bar v)$, which is the stated $\lambda$. It equals the mean free path if that is defined by $\eta=\tfrac12\rho\bar v\lambda$, as is done here. The assumption about arriving molecules is not exact close to the wall: the BGK model of the kinetic equation gives a slip length about 15\% larger, so the slip corrections below are somewhat too small. The slope at the wall is $(a/2\eta)\,dP/dx$, so slip adds a uniform velocity $-(\lambda a/2\eta)\,dP/dx$. Multiplied by $\pi a^2$ and divided by $K$, this enlarges the flow by the factor $1+4\lambda/a$. The product $\lambda P$ is constant, and integration along the tube gives
\begin{equation}
Q=\frac KL\left[\frac{P^2}{2}+\frac{4\lambda P}{a}\,P\right],\qquad
\frac{dP}{dt}=-kP^2-gP,\qquad g=\frac{4K(\lambda P)}{aLV}.
\label{eq:slip}
\end{equation}
For $y=1/P$ this is the linear equation $dy/dt=k+gy$, with solution $y+k/g=(1/P_0+k/g)e^{gt}$. Inverting,
\begin{equation}
P(t)=\frac{P_0e^{-gt}}{1+(kP_0/g)(1-e^{-gt})}.
\label{eq:linear}
\end{equation}
As $g\to0$, $(1-e^{-gt})/g\to t$ and the reciprocal law returns. At late times the decay is exponential. The two losses are equal at $P=g/k=8\lambda P/a$.

At the lowest pressures molecules fly from wall to wall, and the coefficient of the linear term changes. Let the number density $n$ vary slowly along the tube, and let molecules leave the wall diffusely. A molecule crossing a given section at angle $\theta$ to the axis has flown a distance $\ell=s/\sin\theta$, where $s$ is its path projected on the section. It brings the density of a point upstream by $\ell\cos\theta$. With mean speed $\bar v=\sqrt{8R_sT/\pi}$, the net number flow is
\begin{equation}
-\frac{dn}{dx}\,\frac{\bar v}{4\pi}\int dA\int_0^{2\pi}\!s\,d\phi\int_0^\pi\cos^2\theta\,d\theta .
\end{equation}
One factor $\sin\theta$ from the solid angle has cancelled that in $\ell$. The last integral is $\pi/2$. For a fixed direction $\phi$, divide the disc into parallel chords of length $c=2\sqrt{a^2-y^2}$; integrating $s$ along one chord gives $c^2/2$, and over all chords $\int_{-a}^{a}2(a^2-y^2)\,dy=8a^3/3$. The integral over $\phi$ contributes $2\pi$. Altogether
\begin{equation}
\frac{\bar v}{4\pi}\cdot\frac\pi2\cdot\frac{16\pi a^3}{3}=\frac{2\pi a^3\bar v}{3},
\qquad g_m=\frac{2\pi a^3\bar v}{3LV}.
\end{equation}
In purely molecular flow the vessel empties as $e^{-g_mt}$. Adding $g_m$ to the viscous term, in place of $g$, gives a second estimate for the transition between the regimes; it is an interpolation, not a derived bound.

In the example $g=6.35\times10^{-4}\ \mathrm{s^{-1}}$ and $g_m=1.08\times10^{-3}\ \mathrm{s^{-1}}$. The linear loss equals the viscous loss at 0.48 Torr with slip and at 0.82 Torr with the molecular term. The law is already in error by several per cent well above these pressures. Expanding (\ref{eq:linear}) to first order in $gt$, with $X=kP_0t$, gives the relative change
\begin{equation}
\frac{\Delta P}{P}\simeq-gt+\frac{X}{1+X}\,\frac{gt}{2}
=-gt\,\frac{2+X}{2(1+X)},
\end{equation}
which tends to $-gt/2$ for large $X$. Since $kt\simeq1/P$ there, this is half the current ratio of linear to viscous loss, $g/(kP)$. The full formula gives $-2.3\%$ at 60 s and $-9.6\%$ at 300 s with slip, and $-3.8\%$ and $-16\%$ with the molecular term. The time to 1 Torr shortens from 749 s to 608 s or 542 s. Yet the ratio of mean free path to bore in the vessel is still just 0.0125 at 300 s by the simple law. The slip loss, however, is $8\lambda/a$ times the viscous loss, which is sixteen times this ratio, or 0.20. A small ratio of path to bore does not by itself make slip negligible.

At the other end of the pressure range inertia matters. Since $Q$ is constant, the mean velocity varies as $1/P(x)$, and the square-root profile makes it diverge at the outlet. As long as the gas at the exit still behaves as a continuum, the true flow chokes there at a finite pressure. Let $G$ be the mass flow per unit area and $\bar u=GR_sT/P$ the mean velocity. For the parabolic profile $u=2\bar u(1-r^2/a^2)$ the mean of $u^2$ is $\beta\bar u^2$, with $\beta=4\int_0^1(1-z)^2dz=4/3$ and $z=r^2/a^2$. If the profile is held parabolic, the wall stress is $4\eta\bar u/a$ on the perimeter $2\pi a$, and the momentum balance per unit area is
\begin{equation}
dP+\beta G^2R_sT\,d\!\left(\frac1P\right)+\frac{8\eta GR_sT}{a^2P}\,dx=0 .
\end{equation}
Multiplying by $P/(R_sT)$, using $d(1/P)=-dP/P^2$ and integrating from $P_1$ to $P_2$,
\begin{equation}
\frac{P_1^2-P_2^2}{2R_sT}-\beta G^2\ln\frac{P_1}{P_2}=\frac{8\eta GL}{a^2}.
\end{equation}
The gradient $dP/dx$ becomes infinite where $P/(R_sT)=\beta G^2/P$. This fixes the choked exit pressure $P_2=G\sqrt{\beta R_sT}$, on the assumption that the profile remains parabolic up to the exit and the gas isothermal. Both assumptions make this an estimate of size only. The accelerating force per volume, $4\rho\bar u(d\bar u/dx)(1-z)^2$, is concentrated near the axis and deforms the profile, and with it the wall stress, at the same order as the term kept. A force acting at radius $r$ drives flow in proportion to $1-z$, so the consistent first-order coefficient of the logarithm is $\int_0^14(1-z)^3dz\big/\int_0^1(1-z)\,dz=2$ rather than $4/3$. The slight cooling of the gas near the axis acts at the same order in the opposite direction and takes back roughly 0.25 of this. At the choking point a parabola would also be supersonic on the axis, so the real profile must flatten before the exit.

The initial inlet velocity is $a^2P_0/(16\eta L)=10.4$ m/s, against a sound speed of 381 m/s, and the Reynolds number based on the bore is 67, well inside the laminar range. In the model with a fixed parabola the exit chokes at 1.8 Torr, and inertia inside the tube lowers the initial flow by 1.0\% relative to the simple formula; if the profile is free to adjust and the gas is still isothermal, these become roughly 1.3 Torr and 1.4\%. The pressure drop that accelerates the gas into the tube is left out here; it would lower the flow by roughly another 0.2\%. The effect on the later pressure is smaller: $+0.20\%$ at 60 s and $+0.06\%$ at 300 s with the fixed parabola, and about a third more with a free profile. The reason is that the fractional flow deficit $\varepsilon$ falls roughly as $P^2$, if the logarithm is treated as constant. With $1/P=1/P_0+\int k(1-\varepsilon)\,dt$, the relative change is then $\varepsilon_0X/(1+X)^2$, or 0.17\% and 0.05\%, close to the full integration. The choked exit pressure also falls roughly as $P^2$, so within the first minute the mean free path at the exit becomes comparable with the bore and the choking condition loses its meaning. By then inertia is a minor correction to the flow.

A constant back pressure $P_c$, once it governs the exit, changes the equation to $dP/dt=-k(P^2-P_c^2)$. Partial fractions give
\begin{equation}
\frac{P-P_c}{P+P_c}=\frac{P_0-P_c}{P_0+P_c}\,e^{-2kP_ct},
\quad
P=P_c\,\frac{P_0+P_c\tanh(kP_ct)}{P_c+P_0\tanh(kP_ct)} .
\end{equation}
The pressure tends to $P_c$ instead of zero. By this formula a rough 0.1 Torr changes the pressure at 300 s by just 0.06\%, because the pressures enter as squares. Slip, which is appreciable by then, adds the loss term $-g(P-P_c)$ with $g$ from (\ref{eq:slip}). This is linear in $P_c$ and makes the change several times larger, though still below 1\%.

Condensed precursor is a stronger disturbance at equal pressure. Suppose that evaporation keeps its vapour saturated at $p_v$, that the vapour mixes evenly with the nitrogen, and that the viscosity is unchanged. The nitrogen partial pressure $P-p_v$ then falls at the fractional rate $kP$, so
\begin{equation}
\frac{dP}{dt}=-kP(P-p_v)=-kP^2+kp_vP .
\end{equation}
This is (\ref{eq:slip}) with $g=-kp_v$, and (\ref{eq:linear}) applies. For a rough $p_v=0.1$ Torr, and without slip, the pressure is raised by 0.5\% at 60 s and 2.1\% at 300 s. This holds for a precursor of low volatility only: with $p_v=1$ Torr the same formula gives about 5\% and 22\%. In purely viscous flow this correction is linear in $p_v$ to leading order, whereas that of the back pressure is quadratic in $P_c$.

Finally, the expanding gas cools. Replace the vessel by a sphere of equal volume, radius $R=4.92$ cm, with walls at $T$ and heat carried by conduction alone. Expansion removes heat at the rate $-dP/dt=kP^2$ per unit volume. Divided by the heat capacity per volume, $\gamma P/[(\gamma-1)T]$, with $\gamma$ the heat capacity ratio, this is a cooling rate $S=T\,kP(\gamma-1)/\gamma$. The steady temperature deficit $S(R^2-r^2)/(6D)$ satisfies the conduction equation with thermal diffusivity $D$. Since the mean of $r^2$ over a sphere is $3R^2/5$, the mean deficit is $SR^2/(15D)$. With $\gamma=1.4$ and $D=4.45\ \mathrm{cm^2/s}$ (from a rough Prandtl number of 0.7),
\begin{equation}
\frac{\Delta T}{T}=\frac{0.4}{1.4}\,\frac{0.0654\times4.92^2}{15\times4.45}=0.7\%,
\end{equation}
or 2.4 K for the initial rates. This is an upper estimate, because the deficit starts from zero and the cooling weakens while it builds up. As $D\propto1/P$ and $S\propto P$, the estimate falls as $P^2$.

These parameters describe a low-pressure headspace and a narrow line, and the nitrogen properties are rough. An ampoule filled near atmospheric pressure is a different case: the Reynolds number of the simple formula scales as $P_0^2$ and would be about 15\,000 at 760 Torr, so the laminar law could not describe the start. A line of twice the bore, at fixed length and pressure, has $k$ larger by 16, but its velocity is four times higher and the inertial correction grows from about 1\% to the order of 10\%. Real lines also contain valves, bends and filters, whose resistance must be added. Even without them, a bore 5\% larger than assumed raises $k$ by $1.05^4-1=22\%$ and lowers the pressure at 60 s by about 15\%, more than any correction found here at that time. For this example the reciprocal law is good to a few per cent over the first minute; below a few Torr the linear term should be kept. The individual values are collected in the numerical output below.

\section*{Numbers as computed}
\begin{verbatim}
tube radius: 1 mm
tube length: 2 m
vessel volume: 500 cm3
initial pressure: 50 Torr
initial pressure: 6666 Pa
temperature: 350 K
viscosity (rough): 20 uPa s
molar mass: 28 g/mol
heat capacity ratio: 1.4
Prandtl number (rough): 0.7
back pressure (rough): 0.1 Torr
precursor vapour pressure (rough): 0.1 Torr
K: 1.963e-08 m4/(Pa s)
initial conductance: 32.72 cm3/s
initial throughput: 0.2181 Pa m3/s
k: 9.817e-06 1/(Pa s)
k: 0.001309 1/(Torr s)
k P0: 0.06544 1/s
first halving time, law: 15.28 s
second halving time, law: 30.56 s
first halving time, time-dependent flow: 15.28 s
second halving time, time-dependent flow: 30.56 s
P at 60 s: 10.15 Torr
P at 300 s: 2.423 Torr
P at 300 s from doubled P0: 2.483 Torr
1/(k t) at 300 s: 2.547 Torr
P at 60 s if conductance stayed constant: 0.9855 Torr
time to 1 Torr, law: 748.7 s
time to 1 Torr, with slip: 607.7 s
time to 1 Torr, with molecular term: 542.3 s
initial inlet velocity: 10.42 m/s
sound speed: 381.4 m/s
initial Reynolds number: 66.81
Knudsen number (path/bore) at 0, 60, 300 s: 6.06e-04, 2.99e-03, 1.25e-02
g from slip: 0.0006347 1/s
g from molecular flow: 0.001077 1/s
pressure where slip loss equals viscous loss: 0.4849 Torr
pressure where molecular loss equals viscous loss: 0.8232 Torr
initial choked exit pressure: 1.846 Torr
initial flow reduction by inertia: 1.036 %
tube volume: 6.283 cm3
tube volume / vessel volume: 1.257 %
slip, change of P at 60 s, 300 s: -2.27, -9.65 %
molecular term, change of P at 60 s, 300 s: -3.84, -15.99 %
inertia and choking, change of P at 60 s, 300 s: +0.20, +0.06 %
tube storage, change of P at 60 s, 300 s: +0.30, +0.45 %
back pressure, change of P at 60 s, 300 s: +0.00, +0.06 %
precursor vapour, change of P at 60 s, 300 s: +0.47, +2.07 %
equal-volume sphere radius: 4.924 cm
initial thermal diffusivity: 4.455 cm2/s
initial mean cooling estimate: 0.6784 % of T
initial mean cooling estimate: 2.374 K
\end{verbatim}
